# Does biaxial strain split the two growth-direction valleys in silicon?: a numerical check

```python
# RESULT UNDER TEST
# Biaxial (001) tension in silicon lowers the two z valleys relative to the
# four in-plane valleys by Xi_u*(e_par-e_perp). No homogeneous strain splits
# +z from -z. A nonuniform potential U(z) can: splitting = 2|<+|U|->|
# to first order in the coupling between the two valleys.
# SYMBOLS
# e_par, e_perp: in-plane and normal strain; Xi_u: deformation potential.
# kappa: wavevector in units 2*pi/a, carried along by the deformation.
# Model: local empirical pseudopotential, plane waves, no spin-orbit coupling
# except in the separate time-reversal test.
# Energies inside hamiltonian() are in hartree; the well matrices are in eV.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigvalsh, eigh_tridiagonal
from scipy.optimize import minimize_scalar

HA = sc.physical_constants['Hartree energy in eV'][0]
BOHR_NM = sc.physical_constants['Bohr radius'][0]*1e9
A_NM = 0.543                         # rough lattice constant of silicon
SCALE = 2*np.pi/(A_NM/BOHR_NM)       # reciprocal unit in 1/bohr
CUT = 24.0                           # plane-wave cutoff on |kappa+G|^2
r = np.arange(-6, 7)
G_ALL = np.array([(h, k, l) for h in r for k in r for l in r
                  if h % 2 == k % 2 == l % 2 and h*h+k*k+l*l <= 36])
G_INDEX = {tuple(g): i for i, g in enumerate(G_ALL)}


def basis_mask(center, cut=CUT):
    return np.sum((G_ALL+np.asarray(center))**2, axis=1) <= cut


def hamiltonian(kappa, G, strain, eta=0.0, cubic=0.0, spin_orbit=0.0):
    """eta makes the two atoms unequal; cubic adds a term odd in momentum."""
    deform = np.eye(3)+strain
    inverse = np.linalg.inv(deform)
    q = (np.asarray(kappa)+G) @ inverse*SCALE
    D = G[:, None, :]-G[None, :, :]
    g2 = np.sum((D @ inverse*SCALE)**2, axis=2)
    v = 0.2685*(g2-2.19)/(2.06*np.exp(0.487*g2)-1)/np.linalg.det(deform)
    phase = np.pi*D.sum(axis=2)/4
    structure = np.cos(phase)
    if eta:
        structure = structure-1j*eta*np.sin(phase)
    H = v*structure+np.diag(np.sum(q*q, axis=1)/2+cubic*q[:, 2]**3)
    if spin_orbit:
        cross = np.cross(q[:, None, :], q[None, :, :])
        pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
                 np.diag([1, -1])]
        H = np.kron(H, np.eye(2))
        for j in range(3):
            H = H+np.kron(-1j*spin_orbit*cross[:, :, j]*structure, pauli[j])
    return H


def valley(direction, strain, cubic=0.0, cut=CUT):
    """Minimum of the lowest conduction band along one axis (eV, kappa)."""
    n = np.array(direction, float)
    G = G_ALL[basis_mask(0.85*n, cut)]

    def energy(s):
        return eigvalsh(hamiltonian(s*n, G, strain, cubic=cubic),
                        subset_by_index=[4, 4])[0]
    best = minimize_scalar(energy, bounds=(0.7, 0.98), method='bounded',
                           options={'xatol': 1e-5})
    return best.fun*HA, best.x


X, Y, Z = np.eye(3)
# ---- elastic response: minimum energy at fixed in-plane strain
C11, C12 = 166.0, 64.0               # GPa, rough values
e_par = 0.012
e_perp = -2*C12/C11*e_par
elastic = minimize_scalar(lambda e: C11*(2*e_par**2+e*e)/2
                          + C12*(e_par**2+2*e_par*e))
assert abs(elastic.x-e_perp) < 1e-6
biax = np.diag([e_par, e_par, e_perp])

# ---- six valleys, without and with strain
zero = np.zeros((3, 3))
relaxed = [valley(s*n, zero)[0] for n in (X, Y, Z) for s in (1, -1)]
assert np.ptp(relaxed) < 1e-6
minima = [valley(s*n, biax) for n in (X, Y, Z) for s in (1, -1)]
e_valley = np.array([m[0] for m in minima])
k0 = minima[4][1]
assert 0.72 < k0 < 0.96              # interior minimum, not a search limit
direct = e_valley[:4].mean()-e_valley[4:].mean()
pair_gap = abs(e_valley[4]-e_valley[5])
assert pair_gap < 1e-7 and np.ptp(e_valley[:4]) < 1e-6

# ---- deformation potential from a different, small uniaxial strain
step = 0.002
diff = []
for e in (step, -step):
    uni = np.diag([0, 0, e])
    diff.append(valley(Z, uni)[0]-valley(X, uni)[0])
xi_u = (diff[0]-diff[1])/(2*step)
linear = xi_u*(e_par-e_perp)
assert direct > 0 and abs(direct/linear-1) < 0.10
lowcut = valley(X, biax, cut=19.5)[0]-valley(Z, biax, cut=19.5)[0]

# ---- shear also leaves the pair degenerate; an odd-momentum term does not
shear = biax.copy()
shear[0, 1] = shear[1, 0] = 0.01
shear_gap = abs(valley(Z, shear)[0]-valley(-Z, shear)[0])
odd_gap = abs(valley(Z, biax, cubic=0.01)[0]-valley(-Z, biax, cubic=0.01)[0])
assert shear_gap < 1e-7 and odd_gap > 1e-5

# ---- time reversal with spin, shear, and no inversion centre
k_test = np.array([0.3, 0.1, 0.7])
spin_data = []
for sign in (1, -1):
    G = G_ALL[basis_mask(sign*k_test)]
    E, C = eigh(hamiltonian(sign*k_test, G, shear, eta=0.3,
                            spin_orbit=0.002), subset_by_index=[0, 11])
    c = C[:, 8].reshape(-1, 2)
    mix = np.vdot(c[:, 0], c[:, 1])
    spin = np.array([2*mix.real, 2*mix.imag,
                     np.sum(abs(c[:, 0])**2-abs(c[:, 1])**2)])
    spin_data.append((E*HA, spin))
spin_gap = spin_data[0][0][9]-spin_data[0][0][8]
assert np.allclose(spin_data[0][0], spin_data[1][0], atol=1e-9)
assert spin_gap > 1e-6
assert np.allclose(spin_data[0][1], -spin_data[1][1], atol=1e-5)


def bloch(kz, strain, bands):
    """Energies and coefficients embedded in the common G list."""
    mask = basis_mask((0, 0, kz))
    E, C = eigh(hamiltonian((0, 0, kz), G_ALL[mask], strain),
                subset_by_index=[0, bands-1])
    full = np.zeros((len(G_ALL), bands))
    full[mask] = C
    return E*HA, full


def overlap(left, right, shift):
    """Matrix of exp(i*q*z), q = kappa_left-kappa_right+shift."""
    target = np.array([G_INDEX.get((g[0], g[1], g[2]-shift), -1)
                       for g in G_ALL])
    ok = target >= 0
    return left[ok].T @ right[target[ok]]


def valley_overlap(strain, shift):
    plus = bloch(k0, strain, 5)[1][:, 4:5]
    minus = bloch(-k0, strain, 5)[1][:, 4:5]
    return abs(overlap(plus, minus, shift)[0, 0])


m_direct = valley_overlap(biax, 0)
m_folded = valley_overlap(biax, -2)
m_shear = valley_overlap(shear, -2)
assert m_direct > 1e-2 and m_folded < 1e-8 and m_shear > 1e-3

# ---- quantum well expanded in Bloch states of the strained crystal
CELLS, BANDS = 60, 10
U0 = 0.15                            # eV, rough barrier height
a_perp = A_NM*(1+e_perp)
bz = 2*np.pi/a_perp
period = CELLS*a_perp/2
kz_grid = -1+(2*np.arange(CELLS)+1)/CELLS
bulk = [bloch(k, biax, BANDS) for k in kz_grid]
bulk_E = np.concatenate([b[0] for b in bulk])
bulk_C = np.hstack([b[1] for b in bulk])
kz_state = np.repeat(kz_grid, BANDS)
band_state = np.tile(np.arange(BANDS), CELLS)
dk = kz_state[:, None]-kz_state[None, :]
overlaps = {s: overlap(bulk_C, bulk_C, s) for s in range(-12, 13, 2)}


def potential_matrix(fourier):
    return sum(O*fourier((dk+s)*bz) for s, O in overlaps.items())


def square_well(width, blur):
    return lambda q: (-U0*width/period*np.sinc(q*width/(2*np.pi))
                      * np.exp(-(q*blur)**2/2))


def levels(U, keep=None):
    H = np.diag(bulk_E)+U
    if keep is not None:
        H = H[np.ix_(keep, keep)]
    return eigvalsh(H, subset_by_index=[4*CELLS, 4*CELLS+3])


layers = [56, 58, 60, 62, 64]
widths = [n*a_perp/4 for n in layers]
sharp = [levels(potential_matrix(square_well(w, 0))) for w in widths]
splits = np.array([E[1]-E[0] for E in sharp])
best = int(np.argmax(splits))
L = widths[best]
U_sharp = potential_matrix(square_well(L, 0))
blur_small = levels(potential_matrix(square_well(L, 0.1)))
U_smooth = potential_matrix(square_well(L, 0.5))
smooth_E, smooth_C = eigh(np.diag(bulk_E)+U_smooth,
                          subset_by_index=[4*CELLS, 4*CELLS+1])
smooth_split = smooth_E[1]-smooth_E[0]
assert splits[best] > 5e-6 and smooth_split < 1e-3*splits[best]
fewer = levels(U_sharp, np.flatnonzero(band_state < 8))

# ---- degenerate first-order theory against full diagonalization
spike_h, spike_w = 0.002, 0.1        # eV and nm
W = potential_matrix(lambda q: spike_h*spike_w*np.sqrt(2*np.pi)/period
                     * np.exp(-(q*spike_w)**2/2))
w2 = eigvalsh(smooth_C.T @ W @ smooth_C)
spike_first = w2[1]-w2[0]
spike_E = levels(U_smooth+W)
spike_full = spike_E[1]-spike_E[0]
assert abs(spike_first/spike_full-1) < 0.03

# ---- electric field; the periodic jump lies deep in the barrier
field = 0.05                         # MV/cm
slope = field*0.1                    # eV/nm for one elementary charge


def field_fourier(q):
    safe = np.where(abs(q) > 1e-8, q, 1.0)
    return np.where(abs(q) > 1e-8, 1j*slope*np.cos(q*period/2)/safe, 0)


field_E = levels(U_sharp+potential_matrix(field_fourier))

# ---- effective-mass envelope and check of its orbital spacing
Gz = G_ALL[basis_mask((0, 0, 0.85))]
h = 0.01
band = [eigvalsh(hamiltonian((0, 0, k0+d), Gz, biax),
                 subset_by_index=[4, 4])[0] for d in (-h, 0, h)]
mass = (SCALE/(1+e_perp))**2*h*h/(band[0]-2*band[1]+band[2])
dz = 0.01
z = np.arange(-period/2+dz/2, period/2, dz)
kinetic = HA*BOHR_NM**2/(2*mass*dz*dz)
env_E, env = eigh_tridiagonal(2*kinetic-U0*(abs(z) < L/2),
                              -kinetic*np.ones(len(z)-1),
                              select='i', select_range=(0, 1))
spacing_env = env_E[1]-env_E[0]
spacing_full = sharp[best][2:].mean()-sharp[best][:2].mean()
assert abs(spacing_env/spacing_full-1) < 0.15

# ---- alloy disorder in the barrier: counting law and random simulation
# Rough scale for sharp walls and no field. Both use m_direct, the factor for
# a potential U(z), in place of the unknown factor for a single atom, so the
# simulation tests only the counting.
x_ge, radius = 0.3, 20.0
site_volume = A_NM**2*a_perp*(1+e_par)**2/8
F2 = env[:, 0]**2/dz
F4 = np.sum(F2[abs(z) > L/2]**2)*dz


def disorder_rms(dot_radius):
    return 2*m_direct*U0/x_ge*np.sqrt(site_volume*x_ge*(1-x_ge)*F4
                                     / (2*np.pi*dot_radius**2))


rng = np.random.default_rng(4)
r_test, n_side, n_sample = 3.0, 40, 400
side = (np.arange(n_side)-(n_side-1)/2)*A_NM*(1+e_par)/np.sqrt(2)
xx, yy = np.meshgrid(side, side)
plane = (np.exp(-(xx**2+yy**2)/r_test**2)/(np.pi*r_test**2)).ravel()
coupling = np.zeros(n_sample, complex)
for sign in (1, -1):
    for j in range(6):
        position = sign*(L/2+(j+0.5)*a_perp/4)
        occupied = rng.random((n_sample, n_side**2)) < x_ge
        amplitude = (occupied-x_ge) @ plane
        coupling += (amplitude*np.interp(position, z, F2)*site_volume
                     * m_direct*U0/x_ge*np.exp(-2j*k0*bz*position))
rms_random = 2*np.sqrt(np.mean(abs(coupling)**2))
assert abs(rms_random/disorder_rms(r_test)-1) < 0.15

# ---- room-temperature occupation, equal density of states per valley
kT = sc.k*300/sc.e
upper = 4*np.exp(-direct/kT)
upper /= 2+upper


def show(label, value, unit, fmt='.4f'):
    print(f'{label}: {value:{fmt}} {unit}')


show('Lattice constant, rough input', A_NM, 'nm')
show('C11, rough input', C11, 'GPa', '.0f')
show('C12, rough input', C12, 'GPa', '.0f')
show('In-plane strain', 100*e_par, '%')
show('Normal strain', 100*e_perp, '%')
show('Valley position k0', k0, '2pi/a_perp')
show('Xi_u from small uniaxial strain', xi_u, 'eV')
show('In-plane minus z valley, direct', 1e3*direct, 'meV', '.2f')
show('In-plane minus z valley, linear formula', 1e3*linear, 'meV', '.2f')
show('Same direct splitting at cutoff 19.5', 1e3*lowcut, 'meV', '.2f')
show('Bulk +z/-z difference, biaxial', pair_gap, 'eV', '.1e')
show('Added shear strain e_xy', 100*shear[0, 1], '%', '.1f')
show('Bulk +z/-z difference, with shear', shear_gap, 'eV', '.1e')
show('Control: odd-momentum term splits by', 1e3*odd_gap, 'meV', '.3f')
show('Spin test: splitting at one generic k', 1e3*spin_gap, 'meV', '.4f')
show('Bloch overlap at 2k0', m_direct, '(no unit)')
show('Bloch overlap at 2k0-4pi/a, no shear', m_folded, '(no unit)', '.1e')
show('Bloch overlap at 2k0-4pi/a, shear, no sublattice shift', m_shear, '(no unit)')
show('Well barrier, rough input', 1e3*U0, 'meV', '.0f')
show('Supercell length', period, 'nm', '.3f')
for n, w, s in zip(layers, widths, splits):
    print(f'Sharp well, {n} layers, {w:.3f} nm: splitting {1e3*s:.5f} meV')
show('Chosen well width (largest listed splitting)', L, 'nm', '.3f')
show('Splitting, interface blur 0.1 nm',
     1e3*(blur_small[1]-blur_small[0]), 'meV', '.5f')
show('Splitting, interface blur 0.5 nm', 1e3*smooth_split, 'meV', '.1e')
show('Sharp splitting with only 8 bands',
     1e3*(fewer[1]-fewer[0]), 'meV', '.5f')
show('Spike height', 1e3*spike_h, 'meV', '.1f')
show('Spike Gaussian width', spike_w, 'nm', '.2f')
show('Spike splitting, first order', 1e3*spike_first, 'meV', '.6f')
show('Spike splitting, full', 1e3*spike_full, 'meV', '.6f')
show('Gate field', field, 'MV/cm', '.3f')
show('Potential drop across well', 1e3*slope*L, 'meV', '.2f')
show('Sharp-well splitting with field',
     1e3*(field_E[1]-field_E[0]), 'meV', '.5f')
show('Longitudinal mass', mass, 'electron masses')
show('Orbital spacing, full', 1e3*spacing_full, 'meV', '.3f')
show('Orbital spacing, envelope', 1e3*spacing_env, 'meV', '.3f')
show('Barrier Ge fraction', x_ge, '(no unit)', '.2f')
show('Dot radius for disorder estimate', radius, 'nm', '.1f')
show('Random-alloy splitting scale', 1e3*disorder_rms(radius), 'meV', '.5f')
show('Disorder test radius', r_test, 'nm', '.1f')
show('Disorder test, formula', 1e3*disorder_rms(r_test), 'meV', '.5f')
show('Disorder test, random sites', 1e3*rms_random, 'meV', '.5f')
show('Thermal energy at 300 K', 1e3*kT, 'meV', '.2f')
show('Upper-valley population at 300 K', 100*upper, '%', '.3f')
print('OK')
```

Output:

```
Lattice constant, rough input: 0.5430 nm
C11, rough input: 166 GPa
C12, rough input: 64 GPa
In-plane strain: 1.2000 %
Normal strain: -0.9253 %
Valley position k0: 0.8278 2pi/a_perp
Xi_u from small uniaxial strain: 7.8514 eV
In-plane minus z valley, direct: 166.54 meV
In-plane minus z valley, linear formula: 166.87 meV
Same direct splitting at cutoff 19.5: 165.46 meV
Bulk +z/-z difference, biaxial: 7.5e-15 eV
Added shear strain e_xy: 1.0 %
Bulk +z/-z difference, with shear: 4.0e-15 eV
Control: odd-momentum term splits by: 28.811 meV
Spin test: splitting at one generic k: 118.5865 meV
Bloch overlap at 2k0: 0.2235 (no unit)
Bloch overlap at 2k0-4pi/a, no shear: 5.1e-16 (no unit)
Bloch overlap at 2k0-4pi/a, shear, no sublattice shift: 0.0916 (no unit)
Well barrier, rough input: 150 meV
Supercell length: 16.139 nm
Sharp well, 56 layers, 7.532 nm: splitting 0.01238 meV
Sharp well, 58 layers, 7.801 nm: splitting 0.03894 meV
Sharp well, 60 layers, 8.070 nm: splitting 0.05071 meV
Sharp well, 62 layers, 8.339 nm: splitting 0.04704 meV
Sharp well, 64 layers, 8.608 nm: splitting 0.03137 meV
Chosen well width (largest listed splitting): 8.070 nm
Splitting, interface blur 0.1 nm: 0.01011 meV
Splitting, interface blur 0.5 nm: 7.8e-11 meV
Sharp splitting with only 8 bands: 0.05089 meV
Spike height: 2.0 meV
Spike Gaussian width: 0.10 nm
Spike splitting, first order: 0.008439 meV
Spike splitting, full: 0.008330 meV
Gate field: 0.050 MV/cm
Potential drop across well: 40.35 meV
Sharp-well splitting with field: 0.12273 meV
Longitudinal mass: 0.9054 electron masses
Orbital spacing, full: 14.919 meV
Orbital spacing, envelope: 14.847 meV
Barrier Ge fraction: 0.30 (no unit)
Dot radius for disorder estimate: 20.0 nm
Random-alloy splitting scale: 0.00110 meV
Disorder test radius: 3.0 nm
Disorder test, formula: 0.00731 meV
Disorder test, random sites: 0.00756 meV
Thermal energy at 300 K: 25.85 meV
Upper-valley population at 300 K: 0.318 %
OK
```
